# Direct neutral flux beneath a rectangular opening and its trench limit: a program that tests the result

```python
# Result under test: direct flux of an isotropic gas at the floor centre of
# a box-shaped feature, divided by the flux on an open flat surface:
#   F = (2/pi) [ a/sqrt(1+a^2) atan(b/sqrt(1+a^2))
#              + b/sqrt(1+b^2) atan(a/sqrt(1+b^2)) ],
#   a = width/(2 depth), b = length/(2 depth),
# with the infinite-trench limit a/sqrt(1+a^2) as b grows.
# Direct means: no contact with a wall and no gas collision inside.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq


def quadrant(A, B):
    """Share from a mouth rectangle A x B (in depths), corner overhead."""
    ra, rb = np.sqrt(1 + A * A), np.sqrt(1 + B * B)
    return (A / ra * np.arctan(B / ra)
            + B / rb * np.arctan(A / rb)) / (2 * np.pi)


def centre(a, b):
    return 4 * quadrant(a, b)


def trench(a):
    return a / np.sqrt(1 + a * a)


def floor_point(a, b, x, y):
    """Share at floor position x, y (in depths) measured from the centre."""
    return sum(quadrant(a + s * x, b + t * y)
               for s in (1, -1) for t in (1, -1))


def kernel(y, x):
    return 1 / (np.pi * (1 + x * x + y * y) ** 2)


def tail_law(a, b):
    return 4 * a / (3 * np.pi * b**3)


def narrow_ratio(b):
    return 2 / np.pi * (np.arctan(b) + b / (1 + b * b))


# ---- tests of the arrival law and of the finite rectangle ----
# Maxwell gas with kT/m = 1: one-way flux against mean speed / 4
one_way = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi),
               0, np.inf)[0]
mean_speed_unit = quad(lambda v: np.sqrt(2 / np.pi) * v**3
                       * np.exp(-v * v / 2), 0, np.inf)[0]
assert abs(one_way - mean_speed_unit / 4) < 1e-9
assert abs(mean_speed_unit - np.sqrt(8 / np.pi)) < 1e-9

A, B = sp.symbols("A B", positive=True)
RA, RB = sp.sqrt(1 + A**2), sp.sqrt(1 + B**2)
C = (A / RA * sp.atan(B / RA) + B / RB * sp.atan(A / RB)) / (2 * sp.pi)
density = 1 / (sp.pi * (1 + A**2 + B**2) ** 2)
assert sp.simplify(sp.diff(C, B, A) - density) == 0

worst_area = worst_angle = 0.0
for a, b in [(0.05, 0.05), (0.05, 0.5), (0.7, 1.3), (2.0, 5.0)]:
    area = 4 * dblquad(kernel, 0, a, 0, b)[0]

    def angular(phi):
        reach = min(a / max(np.cos(phi), 1e-300),
                    b / max(np.sin(phi), 1e-300))
        return 1 / (1 + 1 / reach**2) / 2

    corner = np.arctan2(b, a)
    angle = 4 / np.pi * (quad(angular, 0, corner)[0]
                         + quad(angular, corner, np.pi / 2)[0])
    worst_area = max(worst_area, abs(area / centre(a, b) - 1))
    worst_angle = max(worst_angle, abs(angle / centre(a, b) - 1))
assert worst_area < 1e-7 and worst_angle < 1e-7

off = dblquad(kernel, -0.7 - 0.3, 0.7 - 0.3, -1.3 - 0.9, 1.3 - 0.9)[0]
assert abs(off - floor_point(0.7, 1.3, 0.3, 0.9)) < 1e-8

# ---- tests of the limits ----
for a in (0.05, 0.7, 2.0):
    strip = dblquad(kernel, -a, a, -np.inf, np.inf)[0]
    assert abs(strip - trench(a)) < 1e-7
    assert abs(centre(a, 1e5) - strip) < 1e-7
    for b in (3.0, 10.0):
        tail = 4 * dblquad(kernel, 0, a, b, np.inf)[0]
        assert abs(tail - (trench(a) - centre(a, b))) < 1e-8
        lower = tail_law(a, b) * (1 - 1.2 * (1 + a * a / 3) / b**2)
        assert lower < tail < tail_law(a, b)
for b in (0.1, 0.5, 2.0):
    thin = dblquad(kernel, -1e-3, 1e-3, -b, b)[0]
    thin_strip = dblquad(kernel, -1e-3, 1e-3, -np.inf, np.inf)[0]
    assert abs(thin / thin_strip - narrow_ratio(b)) < 1e-5
small = 4 * dblquad(kernel, 0, 0.01, 0, 0.01)[0]
assert abs(small / (4 * 0.01 * 0.01 / np.pi) - 1) < 2e-4


# ---- reverse random walks with cosine re-emission ----
def escape_shares(width, length, depth, walks, max_flights, rng):
    """Share of walks from floor centre that leave after n reflections."""
    half = np.array([width, length, depth]) / 2
    pos = np.tile([0.0, 0.0, -half[2]], (walks, 1))
    axis = np.full(walks, 2)
    inward = np.ones(walks)
    shares = np.zeros(max_flights)
    for n in range(max_flights):
        count = len(pos)
        if count == 0:
            break
        rows = np.arange(count)
        u, phi = rng.random(count), 2 * np.pi * rng.random(count)
        direction = np.empty((count, 3))
        direction[rows, axis] = inward * np.sqrt(1 - u)
        direction[rows, (axis + 1) % 3] = np.sqrt(u) * np.cos(phi)
        direction[rows, (axis + 2) % 3] = np.sqrt(u) * np.sin(phi)
        direction[direction == 0] = 1e-300
        times = (np.sign(direction) * half - pos) / direction
        axis = np.argmin(times, axis=1)
        side = np.sign(direction[rows, axis])
        pos = pos + times[rows, axis][:, None] * direction
        pos = np.clip(pos, -half, half)
        pos[rows, axis] = side * half[axis]
        out = (axis == 2) & (side > 0)
        shares[n] = out.sum() / walks
        keep = ~out
        pos, axis, inward = pos[keep], axis[keep], -side[keep]
    return shares


rng = np.random.default_rng(12345)
N_TEST = 300000
box = escape_shares(1.0, 2.0, 1.0, N_TEST, 1, rng)
expected = centre(0.5, 1.0)
assert abs(box[0] - expected) < 5 * np.sqrt(expected / N_TEST)

# Long trench, width = depth = 1: once-reflected share by quadrature
once = quad(lambda y: 0.5 * y / (0.25 + y * y) ** 1.5
            * 0.5 * (1 - (1 - y) / np.sqrt((1 - y) ** 2 + 1)), 0, 1)[0]
long_box = escape_shares(1.0, 200.0, 1.0, N_TEST, 2, rng)
assert abs(long_box[0] - trench(0.5)) < 5 * np.sqrt(0.25 / N_TEST)
assert abs(long_box[1] - once) < 5 * np.sqrt(once / N_TEST)

# ---- worked example: H atoms in a narrow slot (round, rough inputs) ----
width, depth, slot = 40.0, 400.0, 400.0          # nm
p_atom, p_total, temp = 5.0, 50.0, 400.0         # mTorr, mTorr, K
sigma = 3e-19                                   # m^2, rough hard sphere
mass = const.m_p + const.m_e
kT = const.k * temp
mtorr = const.torr * 1e-3
n_atom = p_atom * mtorr / kT
v_mean = np.sqrt(8 * kT / (np.pi * mass))
gamma0 = n_atom * v_mean / 4 * 1e-4             # cm^-2 s^-1
a, b = width / (2 * depth), slot / (2 * depth)
limit = trench(a)

print(f"Width {width:.0f} nm, depth {depth:.0f} nm, T {temp:.0f} K")
print(f"H pressure {p_atom:.0f} mTorr, total {p_total:.0f} mTorr")
print(f"H density: {n_atom * 1e-6:.3e} cm^-3")
print(f"Mean H speed: {v_mean:.0f} m/s")
print(f"Open-surface flux: {gamma0:.3e} cm^-2 s^-1")
print(f"Trench limit F_inf: {limit:.5f}")
print(f"Trench floor flux: {gamma0 * limit:.3e} cm^-2 s^-1")
print("L (nm) | F | F/F_inf | floor flux (cm^-2 s^-1)")
lengths = (40, 100, 200, 400, 800, 1600, 4000)
for L in lengths:
    f = centre(a, L / (2 * depth))
    print(f"{L:5d} | {f:.5f} | {f / limit:.4f} | {gamma0 * f:.3e}")
print("L (nm) | missing share 1-F/F_inf | cubic tail law")
for L in lengths[-3:]:
    bb = L / (2 * depth)
    print(f"{L:5d} | {1 - centre(a, bb) / limit:.5f}"
          f" | {tail_law(a, bb) / limit:.5f}")
b99 = brentq(lambda q: centre(a, q) / limit - 0.99, 0.1, 50)
b99_thin = brentq(lambda q: narrow_ratio(q) - 0.99, 0.1, 50)
print(f"99% of trench at L = {2 * b99 * depth:.0f} nm"
      f" = {2 * b99:.3f} depths")
print(f"Same, vanishing width: L = {2 * b99_thin:.3f} depths")

ra, rb = np.sqrt(1 + a * a), np.sqrt(1 + b * b)
direct = centre(a, b)
print(f"Worked slot: L {slot:.0f} nm, a {a:.3f}, b {b:.3f}")
print(f"sqrt(1+a^2) {ra:.6f}, sqrt(1+b^2) {rb:.6f}")
print(f"atan(b/sqrt(1+a^2)): {np.arctan(b / ra):.6f} rad")
print(f"atan(a/sqrt(1+b^2)): {np.arctan(a / rb):.6f} rad")
print(f"First term of F: {2 / np.pi * a / ra * np.arctan(b / ra):.6f}")
print(f"Second term of F: {2 / np.pi * b / rb * np.arctan(a / rb):.6f}")
print(f"F of worked slot: {direct:.6f}")
print(f"Narrow-slot ratio at this b: {narrow_ratio(b):.4f}")
print(f"Small-mouth estimate wL/(pi h^2): {4 * a * b / np.pi:.5f}")

# ---- sizes of neglected effects for the worked slot ----
N_WALK = 60000
shares = escape_shares(width, slot, depth, N_WALK, 2000, rng)
assert abs(shares[0] - direct) < 5 * np.sqrt(direct / N_WALK)
orders = np.arange(len(shares))
print("Loss prob. | total arriving flux/open flux | total/direct")
for loss in (0.5, 0.1, 0.01):
    weight = (1 - loss) ** orders
    # Direct part from the formula, reflected part from the walks
    reflected = np.sum(shares[1:] * weight[1:])
    second = np.sum(shares[1:] * weight[1:] ** 2)
    error = np.sqrt((second - reflected**2) / N_WALK)
    total = direct + reflected
    print(f"{loss:.2f} | {total:.4f} +- {error:.4f}"
          f" | {total / direct:.2f}")

end = floor_point(a, b, 0, b) / direct
edge = floor_point(a, b, a, 0) / direct
print(f"Direct flux, slot end / centre: {end:.4f}")
print(f"Direct flux, long-wall edge / centre: {edge:.4f}")

# H atom moving among H2 molecules of twice its mass
path = 1 / (p_total * mtorr / kT * sigma * np.sqrt(1.5))
print(f"Rough cross-section: {sigma * 1e4:.1e} cm^2")
print(f"Mean free path: {path * 1e3:.2f} mm")
print(f"Depth / mean free path: {depth * 1e-9 / path:.1e}")

# Consuming wafer: arriving intensity proportional to 1 + skew*cos(theta)
uptake = 0.1
skew = 3 * uptake / (4 - 2 * uptake)
net = quad(lambda c: c * (1 + skew * c), -1, 1)[0]
arriving = quad(lambda c: c * (1 + skew * c), 0, 1)[0]
assert abs(net / arriving - uptake) < 1e-10
skewed = 4 * dblquad(lambda y, x: kernel(y, x)
                     * (1 + skew / np.sqrt(1 + x * x + y * y)),
                     0, a, 0, b)[0] / (2 * arriving)
print(f"Wafer uptake {uptake:.1f}: F changes by"
      f" {100 * (skewed / direct - 1):+.2f} %")

film = 2.0                                      # nm on each mouth edge
closed = centre((width - 2 * film) / (2 * depth),
                (slot - 2 * film) / (2 * depth))
print(f"{film:.0f} nm film at mouth: F changes by"
      f" {100 * (closed / direct - 1):+.2f} %")
wavelength = 2 * np.pi * const.hbar / (mass * v_mean) * 1e9
print(f"H matter wavelength: {wavelength:.3f} nm")
print(f"Wavelength / width: {wavelength / width:.1e}")
print(f"Worst quadrature mismatch: {max(worst_area, worst_angle):.0e}")
print("verified")
```

Printed output:

```
Width 40 nm, depth 400 nm, T 400 K
H pressure 5 mTorr, total 50 mTorr
H density: 1.207e+14 cm^-3
Mean H speed: 2899 m/s
Open-surface flux: 8.748e+18 cm^-2 s^-1
Trench limit F_inf: 0.04994
Trench floor flux: 4.368e+17 cm^-2 s^-1
L (nm) | F | F/F_inf | floor flux (cm^-2 s^-1)
   40 | 0.00317 | 0.0635 | 2.775e+16
  100 | 0.00786 | 0.1575 | 6.878e+16
  200 | 0.01526 | 0.3056 | 1.335e+17
  400 | 0.02745 | 0.5496 | 2.401e+17
  800 | 0.04086 | 0.8182 | 3.574e+17
 1600 | 0.04791 | 0.9594 | 4.191e+17
 4000 | 0.04978 | 0.9968 | 4.354e+17
L (nm) | missing share 1-F/F_inf | cubic tail law
  800 | 0.18182 | 0.42494
 1600 | 0.04056 | 0.05312
 4000 | 0.00324 | 0.00340
99% of trench at L = 2699 nm = 6.747 depths
Same, vanishing width: L = 6.745 depths
Worked slot: L 400 nm, a 0.050, b 0.500
sqrt(1+a^2) 1.001249, sqrt(1+b^2) 1.118034
atan(b/sqrt(1+a^2)): 0.463148 rad
atan(a/sqrt(1+b^2)): 0.044692 rad
First term of F: 0.014724
Second term of F: 0.012724
F of worked slot: 0.027448
Narrow-slot ratio at this b: 0.5498
Small-mouth estimate wL/(pi h^2): 0.03183
Loss prob. | total arriving flux/open flux | total/direct
0.50 | 0.0352 +- 0.0002 | 1.28
0.10 | 0.1242 +- 0.0007 | 4.53
0.01 | 0.6362 +- 0.0010 | 23.18
Direct flux, slot end / centre: 0.7443
Direct flux, long-wall edge / centre: 0.9954
Rough cross-section: 3.0e-15 cm^2
Mean free path: 2.25 mm
Depth / mean free path: 1.8e-04
Wafer uptake 0.1: F changes by +2.25 %
2 nm film at mouth: F changes by -10.64 %
H matter wavelength: 0.137 nm
Wavelength / width: 3.4e-03
Worst quadrature mismatch: 4e-15
verified
```
